## Phonon transmission through a bonded interface

Conventions: for an atom of mass $m_i$ and displacement $x_i$, the mass-weighted coordinate is $u_i=\sqrt{m_i}\,x_i$. All forces are harmonic, and the real symmetric dynamical matrix has entries $K_{ij}/\sqrt{m_im_j}$, where $K_{ij}$ are the force constants. Motion at frequency $\omega>0$ is $u=\mathrm{Re}(\psi e^{-i\omega t})$. A finite interface region with dynamical matrix $D$ joins two semi-infinite leads with matrices $D_1$ and $D_2$. The leads do not couple directly to each other. The block $\tau_j$ has its rows in lead $j$ and its columns in the interface region. Frequencies at band edges and of bound states are excluded.

### Problem 1. Eliminating the leads

A standing wave $\phi$ of the isolated lead 1 satisfies $(\omega^2-D_1)\phi=0$. Find the motion $\psi_d$ of the interface region when $\phi$ supplies the incoming wave.

**Solution.** The retarded Green function of an isolated lead is

$$g_j=[(\omega^2+i0^+)I-D_j]^{-1}.$$

The equations of motion in the leads give

$$\psi_1=\phi+g_1\tau_1\psi_d,\qquad \psi_2=g_2\tau_2\psi_d .$$

In the interface region, $(\omega^2I-D)\psi_d=\tau_1^\dagger\psi_1+\tau_2^\dagger\psi_2$. Substitution yields

$$\psi_d=G\tau_1^\dagger\phi,\qquad G=[\omega^2I-D-\Sigma_1-\Sigma_2]^{-1},\qquad \Sigma_j=\tau_j^\dagger g_j\tau_j .$$

Define $\Gamma_j=i(\Sigma_j-\Sigma_j^\dagger)$. With normalised real lead modes $\phi_k$ of frequency $\omega_k$, the infinitesimal imaginary part gives

$$\Gamma_j=\tau_j^\dagger a_j\tau_j,\qquad a_j=i(g_j-g_j^\dagger)=2\pi\sum_k\delta(\omega^2-\omega_k^2)\,\phi_k\phi_k^\dagger .$$

Hence $\Gamma_j$ is positive semidefinite.

### Problem 2. Power delivered to a lead

Find the time-averaged power that the motion $\psi_d$ delivers to lead 2.

**Solution.** The part of the mass-weighted force on lead 2 that depends on $u_d$ is $-\tau_2u_d$. The rest of the force from the interface region is included in $D_2$ and has the form $-Su_2$ with a symmetric matrix $S$. Its power is the time derivative of the periodic function $-u_2^TSu_2/2$ and averages to zero. The mean power is therefore

$$P_2=-\langle\dot u_2^{T}\tau_2u_d\rangle=\frac{\omega}{2}\,\mathrm{Im}(\psi_2^\dagger\tau_2\psi_d).$$

Inserting $\psi_2=g_2\tau_2\psi_d$ turns the bracket into $\psi_d^\dagger\Sigma_2^\dagger\psi_d$. Since $\Sigma_2^\dagger-\Sigma_2=i\Gamma_2$, its imaginary part is $\psi_d^\dagger\Gamma_2\psi_d/2$, and

$$P_2=\frac{\omega}{4}\,\psi_d^\dagger\Gamma_2\psi_d .$$

### Problem 3. The trace formula

The incoming modes of lead $j$ are in thermal equilibrium at temperature $T_j$. Find the heat current from lead 1 to lead 2.

**Solution.** A lead mode of amplitude $A_k$ has energy $\omega_k^2|A_k|^2/2$. Its thermal mean energy is $E_1(\omega_k)=\hbar\omega_k[n_1(\omega_k)+\tfrac12]$, with the Bose function $n_j=[e^{\hbar\omega/k_BT_j}-1]^{-1}$. The Heisenberg equations of a harmonic system are the same linear equations as above, so the response applies to symmetrised thermal averages. Thus $\langle|A_k|^2\rangle=2E_1/\omega_k^2$, and different modes are uncorrelated. The power that lead 1 sends into lead 2 is

$$P_{1\to2}=\sum_k\frac{E_1(\omega_k)}{2\omega_k}\,\phi_k^\dagger\tau_1G^\dagger\Gamma_2G\tau_1^\dagger\phi_k .$$

The definition of $a_1$ converts the mode sum by

$$\sum_k F(\omega_k)\phi_k\phi_k^\dagger=\int_0^\infty d\omega\,\frac{\omega}{\pi}\,F(\omega)\,a_1(\omega).$$

This gives

$$P_{1\to2}=\int_0^\infty\frac{d\omega}{2\pi}\,E_1(\omega)\,\mathrm{Tr}[\Gamma_1G^\dagger\Gamma_2G].$$

The order of $G$ and $G^\dagger$ can be exchanged. From $(G^\dagger)^{-1}-G^{-1}=-i(\Gamma_1+\Gamma_2)$ follow the two forms

$$i(G-G^\dagger)=G(\Gamma_1+\Gamma_2)G^\dagger=G^\dagger(\Gamma_1+\Gamma_2)G .$$

Multiply both by $\Gamma_1$ and take the trace. The terms with two factors $\Gamma_1$ agree by cyclicity, so the remaining terms agree as well:

$$\boxed{\mathcal T(\omega)=\mathrm{Tr}[\Gamma_1G\Gamma_2G^\dagger]=\mathrm{Tr}[\Gamma_1G^\dagger\Gamma_2G]}$$

Exchanging the leads therefore leaves $\mathcal T$ unchanged. In the net current the zero-point terms cancel:

$$Q=\int_0^\infty\frac{d\omega}{2\pi}\,\hbar\omega\,\mathcal T(\omega)\,[n_1(\omega)-n_2(\omega)].$$

### Problem 4. The channel bound

Let lead $j$ have $N_j$ open channels at $\omega$, that is, $N_j$ independent propagating waves that travel towards the interface. Show that $\mathcal T\le\min(N_1,N_2)$.

**Solution.** In the isolated lead each incoming channel is reflected into one standing solution. The matrix $a_j$ is built from these $N_j$ solutions, so $\Gamma_j=W_jW_j^\dagger$ with a matrix $W_j$ of $N_j$ columns. Define

$$t=W_2^\dagger GW_1,\qquad r=I-iW_1^\dagger GW_1 .$$

Then $\mathcal T=\mathrm{Tr}(t^\dagger t)$. Expanding $r^\dagger r$ and using the second form of $i(G-G^\dagger)$ gives

$$r^\dagger r=I-W_1^\dagger G^\dagger(\Gamma_1+\Gamma_2)GW_1+W_1^\dagger G^\dagger\Gamma_1GW_1=I-t^\dagger t .$$

Because $r^\dagger r$ and $t^\dagger t$ are both positive semidefinite, every eigenvalue of $t^\dagger t$ lies between 0 and 1. The $N_2\times N_1$ matrix $t$ has at most $\min(N_1,N_2)$ nonzero singular values. The sum of their squares is $\mathcal T$, which proves the bound.

### Problem 5. Self-energy of a layered lead

A lead is a chain of equal masses $m$ joined by springs $K$. A further spring $K$ joins its first atom to an interface atom of the same mass $m$. Find $\Sigma$ and $\Gamma$ on this interface atom.

**Solution.** Let $\kappa=K/m$. The first lead atom has the diagonal entry $2\kappa$, and removing it leaves an identical lead. Hence

$$\Sigma=\frac{\kappa^2}{\omega^2-2\kappa-\Sigma}.$$

Inside the band set $\omega^2=2\kappa(1-\cos\theta)$ with $0<\theta<\pi$. The root that decays into the lead when $\omega^2$ acquires a small positive imaginary part is

$$\Sigma=-\kappa e^{i\theta},\qquad \Gamma=2\kappa\sin\theta=\omega\sqrt{4\kappa-\omega^2}.$$

For $\omega^2>4\kappa$ the decaying root is real, so $\Gamma=0$ and the channel is closed. Completeness of the lead modes requires $\int\Gamma\,d(\omega^2)=2\pi\kappa^2$. The integral of the semicircle $\sqrt{\omega^2(4\kappa-\omega^2)}$ from 0 to $4\kappa$ has this value.

### Problem 6. A copper–graphene–copper junction

Two copper crystals with (001) faces enclose one graphene layer. Find the transmission at zero transverse wave vector and a model value of the interface conductance at 300 K.

**Model.** The assumed cubic lattice constant is $a=$ 0.36 nm. The plane spacing is $a/2$, and the area per surface atom is $A=a^2/2$. Whole planes move rigidly, with springs between neighbouring planes. The long-wave limit of the chain must reproduce the sound speed $\sqrt{C/\rho}$ with density $\rho=m/(Aa/2)$. This requires $K(a/2)^2/m=C/\rho$, hence $K=Ca$.

For motion along [001], $C=C_{11}=$ 168.3 GPa. For the two transverse polarisations, $C=C_{44}=$ 75.7 GPa (both at room temperature, listed by Blaschke). The springs per surface atom are $K_L=$ 60.6 N/m and $K_T=$ 27.3 N/m.

The copper mass is $m=$ 63.55 amu. The carbon layer is assumed to be rigid, with 2.5 atoms of mass 12.01 amu per copper surface atom, which gives the layer mass $M$ per cell. The assumed springs from this layer to each copper face are $k_L=$ 6 N/m and $k_T=$ 1 N/m. The three polarisations are assumed to be uncoupled.

**Solution.** For each polarisation the interface region contains the two outer copper atoms and the carbon layer. Let

$$s=\frac{\omega^2}{\kappa},\qquad f=\frac{k}{K},\qquad \mu=\frac{M}{m}.$$

The matrix to be inverted is

$$\frac{G^{-1}}{\kappa}=\begin{pmatrix}x&f/\sqrt\mu&0\\ f/\sqrt\mu&s-2f/\mu&f/\sqrt\mu\\0&f/\sqrt\mu&x\end{pmatrix},\qquad x=s-1-f+e^{i\theta}=\frac s2-f+\frac i2\sqrt{s(4-s)} .$$

Each $\Gamma_j$ acts on one outer atom, so the trace reduces to $\mathcal T=\Gamma^2|G_{13}|^2$. With $Y=\mu s-2f$, the cofactor formula gives

$$\kappa G_{13}=\frac{f^2}{x(xY-2f^2)} .$$

The two moduli are

$$|x|^2=f^2+(1-f)s,$$

$$|xY-2f^2|^2=s\left[(1-f)Y^2+4f^3+f^2\mu(\mu-2)s\right].$$

Since $\Gamma^2/\kappa^2=s(4-s)$, the transmission for $0<s<4$ is

$$\boxed{\mathcal T=\frac{f^4(4-s)}{[f^2+(1-f)s]\,[(1-f)(\mu s-2f)^2+4f^3+f^2\mu(\mu-2)s]}}$$

It tends to 1 as $s\to0$. For $f=\mu=1$, a chain without an interface, it equals 1 throughout the band.

The band edges are $\hbar\omega=2\hbar\sqrt{K/m}$, which is 21.2 meV for each transverse branch and 31.5 meV for the longitudinal one. Each lead thus has three open channels below the first edge, one between the edges and none above the second.

| $\hbar\omega$ (meV) | $\mathcal T_L$ | $\mathcal T_T$, each | Total $\mathcal T$ | Open channels |
|---|---|---|---|---|
| 5 | 0.158 | 0.0323 | 0.223 | 3 |
| 10 | 0.847 | 5.60 × 10⁻⁵ | 0.847 | 3 |
| 25 | 7.25 × 10⁻⁵ | 0 | 7.25 × 10⁻⁵ | 1 |

Every total respects the channel bound. The term $(\mu s-2f)^2$ vanishes at $\omega^2=2k/M$, the squared frequency of the carbon layer between fixed copper faces. For longitudinal motion this occurs at 10.2 meV, where $\mathcal T_L=$ 0.968.

For the conductance, the transmission at zero transverse wave vector is assumed to hold for every transverse wave vector. There are $1/A$ such wave vectors per unit area. Linearising $Q$ in the difference between the temperatures of the two incoming phonon populations gives

$$h=\frac{k_B}{A}\int_0^\infty\frac{d\omega}{2\pi}\left(\frac{\xi}{\sinh\xi}\right)^2(\mathcal T_L+2\mathcal T_T),\qquad \xi=\frac{\hbar\omega}{2k_BT},$$

where $T$ is the common temperature. The model conductance is $h=$ 3.70 × 10⁸ W/(m² K). Replacing the total transmission by the number of open channels gives the upper bound 3.70 × 10⁹ W/(m² K) for the same leads.

At a heat flux of 1000 W/cm², the model's temperature difference between the incoming populations is 0.0270 K.